**Formal and actual charges in three-bonded GeTe**

Three bonds and one lone pair per atom give formal charges of −1 on Ge and +1 on Te, while the actual charge is approximately $q_{\rm Ge}=-1+3p$. Here $p$ is the Te share minus the Ge share of a bonding pair; in the two-orbital model $p=\Delta/\sqrt{\Delta^2+t^2}$, where $2\Delta$ is the difference between the $p$ levels and $t$ is their coupling. The program asserts that the localized orbitals of a Ge₄Te₄ cube form three bonds and one lone pair at each atom and reproduce the formal charges. It also asserts that the bond and chain formulas agree with direct diagonalization of finite rings. For the cube, PBE/LANL2DZ gives $p=0.353$ and Ge charges from +0.03 to +0.14, depending on how the density is divided. The computed dipole of diatomic GeTe is small and opposite in direction to that of the formal charges. In the model with round parameters the Ge charge is −0.05 for isolated bonds and +0.03 with the long contacts, so the sign of the small remainder depends on details.

## Numerical check

```python
"""
Result under test: three bonds and one lone pair on each atom give formal
charges Ge -1, Te +1, whatever the bond polarity. The physical charge is
approximately q(Ge) = -1 + 3 p, where p = (Te share - Ge share) of a bond pair.
For p levels at +delta (Ge), -delta (Te) and coupling t,
p = delta / sqrt(delta^2 + t^2). Alternating couplings t_short, t_long turn
this into an average over wavevector, written with an elliptic integral.
Charges are in units of e; positive means electron-poor.
"""
import itertools
import numpy as np
from scipy import constants, linalg, optimize, special
from pyscf import gto, scf, dft

BOHR = constants.physical_constants["Bohr radius"][0] * 1e10
HARTREE = constants.physical_constants["Hartree energy in eV"][0]
KB = constants.k / constants.e


def make_molecule(atoms, polarised=False, spin=0):
    basis = {}
    for symbol in sorted({a[0] for a in atoms}):
        shells = list(gto.basis.load("lanl2dz", symbol))
        if polarised:
            shells = shells + [[2, [0.25, 1.0]]]
        basis[symbol] = shells
    return gto.M(atom=atoms, basis=basis, ecp="lanl2dz", spin=spin,
                 unit="Angstrom", verbose=0)


def cube(edge):
    atoms = []
    for corner in itertools.product((0, 1), repeat=3):
        symbol = "Ge" if sum(corner) % 2 == 0 else "Te"
        atoms.append((symbol, tuple(edge * x for x in corner)))
    return atoms


def solve(mol, method):
    if method == "PBE":
        mf = dft.RKS(mol)
        mf.xc = "pbe"
        mf.grids.level = 1
    else:
        mf = scf.RHF(mol)
    mf.kernel()
    assert mf.converged
    return mf


def hirshfeld(mol, dm):
    """Divide the density in proportion to spherical free-atom densities."""
    grid = dft.gen_grid.Grids(mol)
    grid.level = 1
    grid.build()
    ao = dft.numint.eval_ao(mol, grid.coords)
    rho = np.einsum("gi,gi->g", ao @ dm, ao)
    assert abs(grid.weights @ rho - mol.nelectron) < 0.02
    free_dm = np.asarray(scf.hf.init_guess_by_atom(mol))
    overlap = mol.intor("int1e_ovlp")
    free = []
    for a, (_, _, i, j) in enumerate(mol.aoslice_by_atom()):
        block = free_dm[i:j, i:j]
        count = np.sum(block * overlap[i:j, i:j])
        assert abs(count - mol.atom_charge(a)) < 1e-3
        free.append(np.einsum("gi,gi->g", ao[:, i:j] @ block, ao[:, i:j]))
    free = np.array(free)
    shares = free / (free.sum(axis=0) + 1e-30)
    return mol.atom_charges() - shares @ (grid.weights * rho)


def localise(orbitals, starts, seed):
    """Pipek-Mezey localisation by pair rotations, Loewdin populations."""
    n = orbitals.shape[1]
    rng = np.random.default_rng(seed)
    c = orbitals @ np.linalg.qr(rng.normal(size=(n, n)))[0]
    for _ in range(200):
        largest = 0.0
        for s in range(n):
            for t in range(s):
                u, v = c[:, s].copy(), c[:, t].copy()
                cross = np.add.reduceat(u * v, starts)
                diff = np.add.reduceat(u * u - v * v, starts)
                a = cross @ cross - 0.25 * diff @ diff
                b = cross @ diff
                angle = 0.25 * np.arctan2(b, -a)
                c[:, s] = np.cos(angle) * u + np.sin(angle) * v
                c[:, t] = -np.sin(angle) * u + np.cos(angle) * v
                largest = max(largest, a + np.hypot(a, b))
        if largest < 1e-10:
            break
    populations = np.add.reduceat(c * c, starts, axis=0)
    return np.sum(populations ** 2), populations


# Localised orbitals and charges of the Ge4Te4 cube
edge = 2.8
mol = make_molecule(cube(edge))
assert mol.nelectron == 40
mf = solve(mol, "PBE")
dm = np.asarray(mf.make_rdm1())
overlap = mol.intor("int1e_ovlp")
root = np.real(linalg.sqrtm(overlap))
starts = mol.aoslice_by_atom()[:, 2]
valence = mol.atom_charges()
is_ge = np.array([mol.atom_symbol(a) == "Ge" for a in range(mol.natm)])
mulliken = valence - np.add.reduceat(np.einsum("ij,ji->i", dm, overlap), starts)
lowdin = valence - np.add.reduceat(np.diag(root @ dm @ root), starts)
hirsh = hirshfeld(mol, dm)
occupied = root @ mf.mo_coeff[:, mf.mo_occ > 0]
score, pops = max((localise(occupied, starts, k) for k in range(3)),
                  key=lambda result: result[0])

lewis_count = np.zeros(mol.natm)
bond_number = np.zeros(mol.natm, int)
lone_number = np.zeros(mol.natm, int)
ge_share, te_share = [], []
positions = mol.atom_coords() * BOHR
for population in pops.T:
    second, first = np.argsort(population)[-2:]
    if population[second] > 0.15:
        assert is_ge[first] != is_ge[second]
        length = np.linalg.norm(positions[first] - positions[second])
        assert abs(length - edge) < 1e-4
        lewis_count[[first, second]] += 1
        bond_number[[first, second]] += 1
        ge, te = (first, second) if is_ge[first] else (second, first)
        ge_share.append(population[ge])
        te_share.append(population[te])
    else:
        lewis_count[first] += 2
        lone_number[first] += 1
formal = valence - lewis_count
assert np.all(bond_number == 3) and np.all(lone_number == 1)
assert np.allclose(formal[is_ge], -1) and np.allclose(formal[~is_ge], 1)
polarity = np.mean(te_share) - np.mean(ge_share)
bond_estimate = -1 + 3 * polarity
assert polarity > 0
# Orbital tails and lone-pair leakage are absent from the estimate.
assert abs(bond_estimate - lowdin[is_ge].mean()) < 0.35
for charges in (mulliken, lowdin, hirsh):
    assert charges[is_ge].mean() > -0.5

# Sensitivity of the density-based charge
hf = solve(mol, "HF")
q_hf = hirshfeld(mol, np.asarray(hf.make_rdm1()))[is_ge].mean()
wide = make_molecule(cube(3.0))
q_wide = hirshfeld(wide, np.asarray(solve(wide, "HF").make_rdm1()))[is_ge].mean()
rich = make_molecule(cube(edge), polarised=True)
q_rich = hirshfeld(rich, np.asarray(solve(rich, "HF").make_rdm1()))[is_ge].mean()
assert min(q_hf, q_wide, q_rich) > -0.5

# Diatomic dipole: a test that needs no division into atoms
distance = 2.35
diatomic = make_molecule([("Ge", (0, 0, 0)), ("Te", (0, 0, distance))], True)
dipoles = {}
for method in ("PBE", "HF"):
    run = solve(diatomic, method)
    dipoles[method] = run.dip_moment(unit="AU", verbose=0)[2] * BOHR
    assert abs(dipoles[method]) < 0.5 * distance

# Mean p-electron energy in each free triplet atom
p_level = {}
for symbol in ("Ge", "Te"):
    atom = make_molecule([(symbol, (0, 0, 0))], spin=2)
    run = scf.UHF(atom)
    run.kernel()
    assert run.converged
    values = []
    for energies, occupation in zip(run.mo_energy, run.mo_occ):
        values.extend(np.sort(energies[occupation > 0])[1:])
    p_level[symbol] = np.mean(values) * HARTREE
assert p_level["Te"] < p_level["Ge"]

# Bond and crystal models
delta, t_short, d_short, d_long = 1.0, 3.0, 2.8, 3.2
t_long = t_short * (d_short / d_long) ** 2


def ring_polarity(level, t1, t2, cells=60):
    h = np.diag(np.tile([level, -level], cells)).astype(float)
    for n in range(cells):
        g, t, following = 2 * n, 2 * n + 1, (2 * n + 2) % (2 * cells)
        h[g, t] = h[t, g] = t1
        h[t, following] = h[following, t] = t2
    density = np.sum(np.linalg.eigh(h)[1][:, :cells] ** 2, axis=1)
    return (density[1::2].sum() - density[::2].sum()) / cells


def chain_formula(level, t1, t2):
    top = level ** 2 + (t1 + t2) ** 2
    return 2 * level / np.pi * special.ellipk(4 * t1 * t2 / top) / np.sqrt(top)


p_bond = delta / np.hypot(delta, t_short)
p_chain = chain_formula(delta, t_short, t_long)
assert abs(ring_polarity(delta, t_short, 0, 4) - p_bond) < 1e-10
assert abs(ring_polarity(delta, t_short, t_long) - p_chain) < 1e-8
neutral = optimize.brentq(lambda x: -1 + 3 * ring_polarity(x, 1, 0, 2), 0.01, 2)
assert abs(neutral - 1 / np.sqrt(8)) < 1e-8
assert abs(ring_polarity(0, t_short, 0, 4)) < 1e-10
assert ring_polarity(1e4, t_short, 0, 4) > 0.999

# Spin-orbit coupling on Te in the three-dimensional p-orbital crystal
spin_orbit = 0.5
levi = np.zeros((3, 3, 3))
for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    levi[i, j, k], levi[i, k, j] = 1, -1
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
ls = sum(np.kron(-1j * levi[k], pauli[k] / 2) for k in range(3))
assert np.allclose(np.linalg.eigvalsh(ls), [-1, -1, .5, .5, .5, .5])


def crystal_polarity(strength, mesh=12):
    k_values = 2 * np.pi * (np.arange(mesh) + 0.5) / mesh
    matrices = []
    for k in itertools.product(k_values, repeat=3):
        hop = np.kron(np.diag(t_short + t_long * np.exp(-1j * np.array(k))),
                      np.eye(2))
        matrices.append(np.block([[delta * np.eye(6), hop],
                        [hop.conj().T, -delta * np.eye(6) + strength * ls]]))
    vectors = np.linalg.eigh(np.array(matrices))[1][:, :, :6]
    density = np.mean(np.sum(abs(vectors) ** 2, axis=2), axis=0)
    return (density[6:].sum() - density[:6].sum()) / 6


p_without = crystal_polarity(0.0)
p_with = crystal_polarity(spin_orbit)
# The finite wavevector mesh sets this tolerance.
assert abs(p_without - p_chain) < 0.005
gap = 2 * np.hypot(delta, t_short - t_long)
temperature = 400.0
thermal = np.exp(-gap / (2 * KB * temperature))
hole_density = 5e20
pair_volume = 2 * ((d_short + d_long) / 2) ** 3
holes = hole_density * 1e-24 * pair_volume
assert thermal < 1e-6 and holes < 0.1


def show(label, value, unit="e", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}")


print("Ge4Te4 cube, PBE/LANL2DZ, fixed geometry")
show("cube edge", edge, "angstrom", 2)
show("valence electrons in cube", mol.nelectron, "electrons", 0)
print("localised bonds, lone pairs:", len(ge_share), lone_number.sum())
show("formal charge Ge from localised orbitals", formal[is_ge].mean(), digits=0)
show("formal charge Te from localised orbitals", formal[~is_ge].mean(), digits=0)
show("Ge share of bond orbital", np.mean(ge_share), "(fraction)")
show("Te share of bond orbital", np.mean(te_share), "(fraction)")
show("bond polarity p", polarity, "(dimensionless)")
show("Ge charge estimate -1+3p", bond_estimate)
show("Ge charge, Loewdin", lowdin[is_ge].mean())
show("Ge charge, Mulliken", mulliken[is_ge].mean())
show("Ge charge, Hirshfeld", hirsh[is_ge].mean())
show("Te charge, Hirshfeld", hirsh[~is_ge].mean())
print("Hirshfeld Ge charge, sensitivity")
show("HF, edge 2.8 angstrom", q_hf)
show("HF, edge 3.0 angstrom", q_wide)
show("HF, edge 2.8 angstrom, added d shell (exponent 0.25)", q_rich)
print("Diatomic GeTe, LANL2DZ plus d; Ge at 0, Te at +z")
show("bond length", distance, "angstrom", 2)
show("dipole z for formal charges at nuclei", distance, "e angstrom")
show("dipole z, PBE", dipoles["PBE"], "e angstrom")
show("dipole z, HF", dipoles["HF"], "e angstrom")
print("Free atoms, UHF/LANL2DZ")
show("mean occupied Ge p level", p_level["Ge"], "eV", 2)
show("mean occupied Te p level", p_level["Te"], "eV", 2)
show("half difference", (p_level["Ge"] - p_level["Te"]) / 2, "eV", 2)
print("Bond and crystal models, round parameters")
show("delta", delta, "eV", 2)
show("short-bond coupling", t_short, "eV", 2)
show("short distance", d_short, "angstrom", 2)
show("long distance", d_long, "angstrom", 2)
show("long-contact coupling", t_long, "eV", 3)
show("isolated-bond p", p_bond, "(dimensionless)", 4)
show("isolated-bond Ge charge", -1 + 3 * p_bond, digits=4)
show("neutrality delta/t", neutral, "(dimensionless)", 4)
show("chain p with long contacts", p_chain, "(dimensionless)", 4)
show("chain Ge charge", -1 + 3 * p_chain, digits=4)
show("Te spin-orbit constant", spin_orbit, "eV", 2)
show("Ge charge change from spin-orbit", 3 * (p_with - p_without), digits=4)
show("model gap", gap, "eV", 2)
show("temperature", temperature, "K", 0)
print(f"thermal factor exp(-gap/2kT): {thermal:.1e} (dimensionless)")
print(f"rough hole density: {hole_density:.1e} cm^-3")
show("volume per GeTe pair", pair_volume, "angstrom^3", 1)
show("holes per GeTe pair", holes, "holes", 4)
print("done: every assertion held")
```

Running it gives:

```
Ge4Te4 cube, PBE/LANL2DZ, fixed geometry
cube edge: 2.80 angstrom
valence electrons in cube: 40 electrons
localised bonds, lone pairs: 12 8
formal charge Ge from localised orbitals: -1 e
formal charge Te from localised orbitals: 1 e
Ge share of bond orbital: 0.313 (fraction)
Te share of bond orbital: 0.667 (fraction)
bond polarity p: 0.353 (dimensionless)
Ge charge estimate -1+3p: 0.060 e
Ge charge, Loewdin: 0.026 e
Ge charge, Mulliken: 0.135 e
Ge charge, Hirshfeld: 0.077 e
Te charge, Hirshfeld: -0.078 e
Hirshfeld Ge charge, sensitivity
HF, edge 2.8 angstrom: 0.166 e
HF, edge 3.0 angstrom: 0.245 e
HF, edge 2.8 angstrom, added d shell (exponent 0.25): 0.132 e
Diatomic GeTe, LANL2DZ plus d; Ge at 0, Te at +z
bond length: 2.35 angstrom
dipole z for formal charges at nuclei: 2.350 e angstrom
dipole z, PBE: -0.209 e angstrom
dipole z, HF: -0.381 e angstrom
Free atoms, UHF/LANL2DZ
mean occupied Ge p level: -7.74 eV
mean occupied Te p level: -9.68 eV
half difference: 0.97 eV
Bond and crystal models, round parameters
delta: 1.00 eV
short-bond coupling: 3.00 eV
short distance: 2.80 angstrom
long distance: 3.20 angstrom
long-contact coupling: 2.297 eV
isolated-bond p: 0.3162 (dimensionless)
isolated-bond Ge charge: -0.0513 e
neutrality delta/t: 0.3536 (dimensionless)
chain p with long contacts: 0.3419 (dimensionless)
chain Ge charge: 0.0256 e
Te spin-orbit constant: 0.50 eV
Ge charge change from spin-orbit: -0.0046 e
model gap: 2.44 eV
temperature: 400 K
thermal factor exp(-gap/2kT): 4.0e-16 (dimensionless)
rough hole density: 5.0e+20 cm^-3
volume per GeTe pair: 54.0 angstrom^3
holes per GeTe pair: 0.0270 holes
done: every assertion held
```
